**Luminescence width from displaced-oscillator overlaps**

The program tests the zero-temperature width \(W=2\sqrt{2\ln2}\,\sqrt S\,\hbar\omega\), where \(S\) is the Huang-Rhys factor and \(\hbar\omega\) the phonon energy. For \(S=10\) and \(\hbar\omega=40\) meV it prints 0.2979 eV. It diagonalizes the displaced oscillator and asserts that the line strengths follow the Poisson law, with mean and variance \(S\) and skewness \(1/\sqrt S\). A root search on the continuous envelope gives 0.2973 eV, and the leading width correction \(-\ln2/(36S)\) is asserted at \(S=160\) to within 5 % of the correction itself. Further assertions compare the variance formulas for finite temperature, unequal frequencies and two modes with sums over computed line strengths. The effect of the cubic photon-energy factor on the width and the mean energy is also asserted against approximate formulas. The output shows a Gaussian width of 0.370 eV at 300 K, and a Gaussian estimate of the zero-phonon strength that is 18.7 times too large.

## Verification by program

```python
# Result under test: for a defect coupled linearly to one harmonic mode, the
# zero-temperature luminescence envelope is nearly Gaussian with
#     FWHM = 2 sqrt(2 ln 2) sqrt(S) * hw,
# about 0.30 eV for Huang-Rhys factor S = 10 and phonon energy hw = 40 meV.
# n: phonons left in the electronic ground state; m: initial vibrational level.
# Photon energy = E_zpl + (m - n) hw when both states have the same frequency.
# r: excited-state frequency divided by ground-state frequency.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

S = 10.0
hw = 0.040        # eV
E_zpl = 2.6       # eV, rough value for the yellow band of GaN
line_sigma = 0.024  # eV, Gaussian broadening given to each phonon line
kB = const.k / const.e
to_fwhm = 2 * np.sqrt(2 * np.log(2))
sigma = np.sqrt(S) * hw
fwhm = to_fwhm * sigma
E_mean = E_zpl - S * hw


def poisson(n, s):
    return np.exp(-s + n * np.log(s) - gammaln(n + 1))


def excited_states(s, r, size=200):
    """Eigenstates of the displaced oscillator in the ground-state basis.
    Operator products are formed in a larger basis and then cut."""
    a = np.diag(np.sqrt(np.arange(1, size + 4)), 1)
    q = (a + a.T) / np.sqrt(2)
    p_squared = -(a - a.T) @ (a - a.T) / 2
    shifted = q - np.sqrt(2 * s) * np.eye(size + 4)
    h = p_squared / 2 + r**2 * shifted @ shifted / 2
    return np.linalg.eigh(h[:size, :size])


def mean_and_variance(x, w):
    mean = np.sum(w * x) / np.sum(w)
    return mean, np.sum(w * (x - mean)**2) / np.sum(w)


def envelope_fwhm(s, photon_factor=False):
    """Half-height width, in phonon units, of the continuous envelope."""
    def log_shape(x):
        value = x * np.log(s) - gammaln(x + 1)
        if photon_factor:
            value += 3 * np.log(E_zpl - x * hw)
        return value
    low, high = max(0.0, s - 6 * np.sqrt(s)), s + 6 * np.sqrt(s)
    top = minimize_scalar(lambda x: -log_shape(x), bounds=(low, high),
                          method="bounded", options={"xatol": 1e-9}).x
    level = log_shape(top) - np.log(2)
    left = brentq(lambda x: log_shape(x) - level, low, top, xtol=1e-12)
    right = brentq(lambda x: log_shape(x) - level, top, high, xtol=1e-12)
    return right - left, top


def broadened_fwhm(energies, weights):
    """Half-height width in eV of a sum of Gaussian-broadened lines.
    The grid makes it too small by up to two steps, or 0.5 meV."""
    grid = np.arange(-2.0, 1.0, 0.00025)
    shape = np.zeros_like(grid)
    for energy, weight in zip(energies, weights):
        if weight > 1e-12:
            shape += weight * np.exp(-(grid - energy)**2 / (2 * line_sigma**2))
    above = grid[shape >= shape.max() / 2]
    return above[-1] - above[0]


# Franck-Condon strengths from diagonalization against the Poisson law
levels, states = excited_states(S, 1.0)
n = np.arange(states.shape[0])
assert np.allclose(levels[:41], np.arange(41) + 0.5, atol=1e-7)
strength = states[:, 0]**2
assert np.max(np.abs(strength - poisson(n, S))) < 1e-10
mean_n, var_n = mean_and_variance(n, strength)
assert abs(mean_n - S) < 1e-7 and abs(var_n - S) < 1e-7
skewness = np.sum(strength * (n - mean_n)**3) / var_n**1.5
assert abs(skewness - 1 / np.sqrt(S)) < 1e-6

# Half-height width of the envelope and its leading correction
width_units, top = envelope_fwhm(S)
fwhm_envelope = width_units * hw
assert abs(fwhm_envelope / fwhm - 1) < 0.003
assert abs(fwhm - 0.30) < 0.005
large_S = 160.0
error_large = envelope_fwhm(large_S)[0] / (to_fwhm * np.sqrt(large_S)) - 1
assert abs(error_large / (-np.log(2) / (36 * large_S)) - 1) < 0.05


# Error of individual Gaussian line strengths, relative to the peak height
def gaussian(k, s):
    return np.exp(-(k - s)**2 / (2 * s)) / np.sqrt(2 * np.pi * s)


def strength_error(s):
    k = np.arange(int(3 * s))
    return np.max(np.abs(poisson(k, s) - gaussian(k, s))) / gaussian(s, s)


error_S = strength_error(S)
assert error_S < 0.10
assert 7 < error_S / strength_error(100 * S) < 13  # falls as 1/sqrt(S)

# A comb of broadened lines: variances add
fwhm_comb = broadened_fwhm(-n * hw, strength)
fwhm_comb_formula = to_fwhm * np.hypot(sigma, line_sigma)
assert abs(fwhm_comb / fwhm_comb_formula - 1) < 0.01

# Finite temperature from all overlaps of thermally filled initial levels
thermal = {}
for T in (300.0, 450.0):
    m = np.arange(41)
    filling = np.exp(-m * hw / (kB * T))
    filling /= filling.sum()
    weights = states[:, :41]**2 * filling
    change = (m[None, :] - n[:, None]) * hw
    mean_T, var_T = mean_and_variance(change, weights)
    formula = sigma**2 / np.tanh(hw / (2 * kB * T))
    assert abs(var_T / formula - 1) < 1e-6
    assert abs(mean_T + S * hw) < 1e-7
    steps = np.arange(-40, len(n))
    combined = np.array([weights[(n[:, None] - m[None, :]) == k].sum()
                         for k in steps])
    comb_T = broadened_fwhm(-steps * hw, combined)
    assert abs(comb_T / (to_fwhm * np.sqrt(formula + line_sigma**2)) - 1) < 0.02
    thermal[T] = to_fwhm * np.sqrt(formula)

# Softer mode in the excited state
r = 0.9
soft_strength = excited_states(S, r)[1][:, 0]**2
var_soft = mean_and_variance(n, soft_strength)[1]
assert abs(var_soft - (S / r + (1 / r - r)**2 / 8)) < 1e-6
fwhm_soft = to_fwhm * np.sqrt(var_soft) * hw

# Two modes with the same total S and the same relaxation energy
w1, w2 = 0.030, 0.090
S2 = S * (hw - w1) / (w2 - w1)
S1 = S - S2
k = np.arange(60)
pair_weights = np.outer(poisson(k, S1), poisson(k, S2))
pair_energy = -(k[:, None] * w1 + k[None, :] * w2)
mean_pair, var_pair = mean_and_variance(pair_energy, pair_weights)
assert abs(mean_pair + S * hw) < 1e-9
assert abs(var_pair - (S1 * w1**2 + S2 * w2**2)) < 1e-9
fwhm_pair = to_fwhm * np.sqrt(var_pair)
fwhm_pair_comb = broadened_fwhm(pair_energy.ravel(), pair_weights.ravel())

# Cubic photon-energy factor of spontaneous emission
fwhm_cubic = envelope_fwhm(S, photon_factor=True)[0] * hw
S_tilted = S * np.exp(-3 * hw / E_mean)
cubic_formula = to_fwhm / np.sqrt(1 / (S_tilted * hw**2) + 3 / E_mean**2)
assert abs(fwhm_cubic / cubic_formula - 1) < 0.005
k = np.arange(50)
E_lines = E_zpl - k * hw
mean_cubic = mean_and_variance(E_lines, poisson(k, S) * E_lines**3)[0]
shift_cubic = mean_cubic - E_mean
assert abs(shift_cubic / (3 * sigma**2 / E_mean) - 1) < 0.08

# Derived quantities for the example
hc_eV_nm = const.h * const.c / const.e * 1e9
E_low, E_high = E_mean - fwhm / 2, E_mean + fwhm / 2
omega = hw * const.e / const.hbar
dQ = np.sqrt(2 * S * const.hbar / omega) / np.sqrt(const.atomic_mass) * 1e10


def percent(value):
    return 100 * (value / fwhm - 1)


print(f"Huang-Rhys factor S: {S:.0f}")
print(f"phonon energy: {hw*1e3:.0f} meV")
print(f"zero-phonon energy (rough, GaN yellow band): {E_zpl:.1f} eV")
print(f"mass-weighted displacement: {dQ:.2f} amu^(1/2) angstrom")
print(f"relaxation energy S*hw: {S*hw:.2f} eV")
print(f"mean photon energy: {E_mean:.2f} eV")
print(f"mean and variance of n, diagonalization: {mean_n:.6f}, {var_n:.6f}")
print(f"square root of S: {np.sqrt(S):.4f}")
print(f"standard deviation sigma: {sigma:.4f} eV")
print(f"factor 2 sqrt(2 ln 2): {to_fwhm:.4f}")
print(f"Gaussian FWHM at T = 0: {fwhm:.4f} eV")
print(f"Gaussian half-height photon energies: {E_low:.3f} and {E_high:.3f} eV")
print(f"wavelength at mean photon energy: {hc_eV_nm/E_mean:.0f} nm")
print(f"Gaussian half-height interval: {hc_eV_nm/E_low - hc_eV_nm/E_high:.0f} nm")
print(f"FWHM of continuous Poisson envelope: {fwhm_envelope:.4f} eV")
print(f"its difference from the Gaussian: {percent(fwhm_envelope):.2f} %")
print(f"leading correction -ln2/(36 S): {-100*np.log(2)/(36*S):.2f} %")
print(f"envelope maximum at n = {top:.2f}")
print(f"skewness of n: {skewness:.3f}")
print(f"largest line-strength error / peak: {100*error_S:.1f} %")
for j in (0, 5, 6, 9, 10, 13, 14):
    print(f"n={j}: diagonalized {strength[j]:.3e}, Gaussian {gaussian(j, S):.3e}")
print(f"Gaussian / true strength at n=0: {gaussian(0, S)/strength[0]:.1f}")
print(f"broadening sigma of each line: {line_sigma*1e3:.0f} meV")
print(f"FWHM of broadened comb: {fwhm_comb:.3f} eV")
print(f"same from added variances: {fwhm_comb_formula:.3f} eV")
for T, value in thermal.items():
    print(f"Gaussian FWHM at {T:.0f} K: {value:.3f} eV ({percent(value):+.0f} %)")
print(f"softer excited-state phonon energy: {r*hw*1e3:.0f} meV")
print(f"Gaussian FWHM with it: {fwhm_soft:.3f} eV ({percent(fwhm_soft):+.1f} %)")
print(f"two-mode phonon energies: {w1*1e3:.0f} and {w2*1e3:.0f} meV")
print(f"two-mode Huang-Rhys factors: {S1:.2f} and {S2:.2f}")
print(f"two-mode Gaussian FWHM: {fwhm_pair:.3f} eV ({percent(fwhm_pair):+.0f} %)")
print(f"two-mode FWHM, summed broadened lines: {fwhm_pair_comb:.3f} eV")
print(f"FWHM with E^3 factor: {fwhm_cubic:.3f} eV ({percent(fwhm_cubic):+.1f} %)")
print(f"mean-energy shift by E^3 factor: {shift_cubic*1e3:+.0f} meV")
print("all assertions hold")
```

Output:

```
Huang-Rhys factor S: 10
phonon energy: 40 meV
zero-phonon energy (rough, GaN yellow band): 2.6 eV
mass-weighted displacement: 1.45 amu^(1/2) angstrom
relaxation energy S*hw: 0.40 eV
mean photon energy: 2.20 eV
mean and variance of n, diagonalization: 10.000000, 10.000000
square root of S: 3.1623
standard deviation sigma: 0.1265 eV
factor 2 sqrt(2 ln 2): 2.3548
Gaussian FWHM at T = 0: 0.2979 eV
Gaussian half-height photon energies: 2.051 and 2.349 eV
wavelength at mean photon energy: 564 nm
Gaussian half-height interval: 77 nm
FWHM of continuous Poisson envelope: 0.2973 eV
its difference from the Gaussian: -0.17 %
leading correction -ln2/(36 S): -0.19 %
envelope maximum at n = 9.50
skewness of n: 0.316
largest line-strength error / peak: 7.6 %
n=0: diagonalized 4.540e-05, Gaussian 8.500e-04
n=5: diagonalized 3.783e-02, Gaussian 3.614e-02
n=6: diagonalized 6.306e-02, Gaussian 5.669e-02
n=9: diagonalized 1.251e-01, Gaussian 1.200e-01
n=10: diagonalized 1.251e-01, Gaussian 1.262e-01
n=13: diagonalized 7.291e-02, Gaussian 8.044e-02
n=14: diagonalized 5.208e-02, Gaussian 5.669e-02
Gaussian / true strength at n=0: 18.7
broadening sigma of each line: 24 meV
FWHM of broadened comb: 0.303 eV
same from added variances: 0.303 eV
Gaussian FWHM at 300 K: 0.370 eV (+24 %)
Gaussian FWHM at 450 K: 0.432 eV (+45 %)
softer excited-state phonon energy: 36 meV
Gaussian FWHM with it: 0.314 eV (+5.4 %)
two-mode phonon energies: 30 and 90 meV
two-mode Huang-Rhys factors: 8.33 and 1.67
two-mode Gaussian FWHM: 0.341 eV (+15 %)
two-mode FWHM, summed broadened lines: 0.341 eV
FWHM with E^3 factor: 0.288 eV (-3.3 %)
mean-energy shift by E^3 factor: +21 meV
all assertions hold
```
